**Tamm-Dancoff error for one Bethe-Salpeter transition**

For a resonant element \(A\) and a coupling element \(B\) with \(|B|<A\), the full excitation energy is \(\Omega=\sqrt{A^2-B^2}\), while the Tamm-Dancoff approximation gives \(A\). The program obtains \(A=3.0\) eV and \(B=0.5\) eV from a two-site, two-electron Hubbard model with hopping \(t=1.25\) eV and on-site repulsion \(U=1.0\) eV, both from orbital integrals and from double commutators of the many-electron Hamiltonian. It asserts that \(\Omega\) agrees with the diagonalized pair equation and with the oscillation frequency of a weakly kicked mean-field density matrix. It also asserts the response formula against a summed Dyson series, the small-\(B\) expansion, the independence of the sign of \(B\), and the instability at \(B=3.2\) eV. The output gives \(\Omega=2.9580\) eV, so the Tamm-Dancoff energy is 0.0420 eV above the full one. Exact diagonalization of the same model gives 3.0495 eV, which lies above both and closer to the Tamm-Dancoff value.

## Numerical verification

```python
"""
Result under test: for one transition with resonant element A and coupling
element B (|B| < A), the full Bethe-Salpeter excitation energy is
    Omega = sqrt(A^2 - B^2),
while the Tamm-Dancoff approximation (TDA) gives A, which is higher.
For A = 3.0 eV and B = 0.5 eV the difference is about 0.042 eV.

Symbols: D = Hartree-Fock gap, J = (vv|cc), K = (vc|vc), v and c = occupied
and empty orbital, X and Y = resonant and antiresonant amplitudes.
Microscopic model: two-site Hubbard model with two electrons, hopping t and
on-site repulsion U, unscreened interaction. Energies in eV, hbar = 1.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp

A, B = 3.0, 0.5
t, U = 1.25, 1.0


def full_formula(a, b):
    return np.sqrt(a * a - b * b)


def pair_eigenvalues(a, b):
    return np.linalg.eigvals(np.array([[a, b], [-b, -a]], dtype=complex))


omega = full_formula(A, B)
overestimate = A - omega

# --- Elements from orbital integrals and the Hartree-Fock gap -------------
v_orb = np.array([1.0, 1.0]) / np.sqrt(2)
c_orb = np.array([1.0, -1.0]) / np.sqrt(2)
hop = np.array([[0.0, -t], [-t, 0.0]])
fock = hop + U * np.diag(v_orb**2)
levels = np.linalg.eigvalsh(fock)
D = levels[1] - levels[0]
J = U * np.sum(v_orb**2 * c_orb**2)
K = U * np.sum((v_orb * c_orb)**2)
A_integrals = D + 2 * K - J
B_integrals = 2 * K - K          # unscreened: W_x equals K
assert abs(A_integrals - A) < 1e-12
assert abs(B_integrals - B) < 1e-12

# --- The same elements from the many-electron Hamiltonian -----------------
# Mode order: site 1 up, site 2 up, site 1 down, site 2 down.
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    result = np.eye(1)
    for k in range(4):
        factor = parity if k < mode else (lower if k == mode else np.eye(2))
        result = np.kron(result, factor)
    return result


a = [annihilator(k) for k in range(4)]
number = [op.T @ op for op in a]
H = U * (number[0] @ number[2] + number[1] @ number[3])
for i, j in ((0, 1), (2, 3)):
    H = H - t * (a[i].T @ a[j] + a[j].T @ a[i])

v_up, c_up = (a[0] + a[1]) / np.sqrt(2), (a[0] - a[1]) / np.sqrt(2)
v_dn, c_dn = (a[2] + a[3]) / np.sqrt(2), (a[2] - a[3]) / np.sqrt(2)
vacuum = np.zeros(16)
vacuum[0] = 1.0
hf_state = v_up.T @ v_dn.T @ vacuum
raise_pair = (c_up.T @ v_up + c_dn.T @ v_dn) / np.sqrt(2)
lower_pair = raise_pair.T


def commutator(p, q):
    return p @ q - q @ p


A_many = hf_state @ commutator(lower_pair, commutator(H, raise_pair)) @ hf_state
B_many = -hf_state @ commutator(lower_pair, commutator(H, lower_pair)) @ hf_state
assert abs(A_many - A) < 1e-12
assert abs(B_many - B) < 1e-12

# --- Response from an explicitly summed Dyson series ----------------------
probe = 1.0
L0 = np.diag([1 / (probe - D), -1 / (probe + D)])


def dyson_series(kernel):
    term = L0.copy()
    total = L0.copy()
    for _ in range(200):
        term = L0 @ kernel @ term
        total = total + term
    return total


kernel_full = np.array([[A - D, B], [B, A - D]])
kernel_tda = np.diag([A - D, A - D])
response_series = dyson_series(kernel_full).sum()
response_formula = 2 * (A - B) / (probe**2 - omega**2)
assert abs(response_series - response_formula) < 1e-12
assert abs(dyson_series(kernel_tda)[0, 0] - 1 / (probe - A)) < 1e-12

# --- Diagonalization: energy and amplitudes -------------------------------
values, vectors = np.linalg.eig(np.array([[A, B], [-B, -A]]))
positive = int(np.argmax(values))
omega_diag = values[positive]
X, Y = vectors[:, positive]
norm = np.sqrt(X * X - Y * Y)
X, Y = X / norm, Y / norm
assert abs(omega_diag - omega) < 1e-12
assert abs(Y / X + B / (A + omega)) < 1e-12
assert abs(max(pair_eigenvalues(A, -B).real) - omega) < 1e-12

# --- Time-dependent mean field after a weak kick --------------------------
kick = 1e-4
phase = np.diag(np.exp(-1j * kick * np.array([1.0, -1.0])))
density0 = phase @ np.outer(v_orb, v_orb) @ phase.conj().T


def motion(_, y):
    density = y.reshape(2, 2)
    field = hop + U * np.diag(np.diag(density).real)
    return (-1j * (field @ density - density @ field)).ravel()


def imbalance(_, y):
    return (y[0] - y[3]).real


run = solve_ivp(motion, (0.0, 60.0), density0.astype(complex).ravel(),
                method="DOP853", rtol=1e-11, atol=1e-14, max_step=0.2,
                events=imbalance)
crossings = run.t_events[0][1:]
omega_time = np.pi * (len(crossings) - 1) / (crossings[-1] - crossings[0])
assert len(crossings) > 40
assert abs(omega_time - omega) < 1e-6   # finite kick and integration error

# --- Small-coupling expansion, against eigenvalues ------------------------
weak = 0.1
weak_gap = A - max(pair_eigenvalues(A, weak).real)
remainder_ratio = (weak_gap - weak**2 / (2 * A)) / (weak**4 / (8 * A**3))
assert abs(remainder_ratio - 1) < 1e-3  # next term is relatively 6e-4
second_order = B**2 / (2 * A)
fourth_order = B**4 / (8 * A**3)

# --- Stability limit ------------------------------------------------------
B_unstable = 3.2
unstable = pair_eigenvalues(A, B_unstable)
assert max(abs(unstable.real)) < 1e-10
assert max(unstable.imag) > 1.0
B_large = 1.0
large_gap = A - max(pair_eigenvalues(A, B_large).real)

# --- Exact excitation of the same two-electron model ----------------------
two_electron = np.where(np.isclose(np.diag(sum(number)), 2))[0]
E_exact = np.linalg.eigvalsh(H[np.ix_(two_electron, two_electron)])[0]
E_hf = hf_state @ H @ hf_state
excited = raise_pair @ hf_state
E_excited = excited @ H @ excited
assert np.linalg.norm(H @ excited - E_excited * excited) < 1e-12
assert abs((E_excited - E_hf) - A) < 1e-12
exact_excitation = E_excited - E_exact
assert abs(exact_excitation - (U / 2 + np.sqrt(4 * t**2 + U**2 / 4))) < 1e-12
assert omega < A < exact_excitation
assert abs(exact_excitation - A) > 1e-3
assert abs(exact_excitation - A) < abs(exact_excitation - omega)

# --- Requested numerical claim and wavelengths ----------------------------
assert abs((A - omega_diag) - 0.042) < 0.0005
hc = constants.h * constants.c / constants.e * 1e10   # eV angstrom
wave_tda, wave_full = hc / A, hc / omega

print(f"Resonant element A                    {A:.4f} eV")
print(f"Coupling element B                    {B:.4f} eV")
print(f"Hopping t                             {t:.4f} eV")
print(f"On-site repulsion U                   {U:.4f} eV")
print(f"Hartree-Fock gap D                    {D:.4f} eV")
print(f"Direct integral J                     {J:.4f} eV")
print(f"Exchange integral K                   {K:.4f} eV")
print(f"A from double commutator              {A_many:.4f} eV")
print(f"B from double commutator              {B_many:.4f} eV")
print(f"A + B                                 {A + B:.4f} eV")
print(f"A - B                                 {A - B:.4f} eV")
print(f"A^2 - B^2                             {A*A - B*B:.4f} eV^2")
print(f"Full energy, formula                  {omega:.6f} eV")
print(f"Full energy, diagonalization          {omega_diag:.6f} eV")
print(f"Full energy, time propagation         {omega_time:.6f} eV")
print(f"TDA energy                            {A:.6f} eV")
print(f"TDA minus full                        {overestimate:.6f} eV")
print(f"TDA minus full, relative to full      {100*overestimate/omega:.3f} %")
print(f"Second-order estimate B^2/(2A)        {second_order:.6f} eV")
print(f"Fourth-order term B^4/(8A^3)          {fourth_order:.6f} eV")
print(f"Amplitude ratio Y/X                   {Y/X:.5f} (no unit)")
print(f"Antiresonant weight Y^2               {Y*Y:.5f} (no unit)")
print(f"Probe frequency for Dyson series      {probe:.4f} eV")
print(f"Summed response, series               {response_series:.6f} 1/eV")
print(f"Summed response, formula              {response_formula:.6f} 1/eV")
print(f"Larger coupling tried                 {B_large:.4f} eV")
print(f"TDA minus full at larger coupling     {large_gap:.6f} eV")
print(f"Unstable coupling tried               {B_unstable:.4f} eV")
print(f"Imaginary part at unstable coupling   {max(unstable.imag):.4f} eV")
print(f"Hartree-Fock ground energy            {E_hf:.6f} eV")
print(f"Exact ground energy                   {E_exact:.6f} eV")
print(f"Excited singlet energy                {E_excited:.6f} eV")
print(f"Exact model excitation                {exact_excitation:.6f} eV")
print(f"Exact minus TDA                       {exact_excitation-A:.6f} eV")
print(f"Exact minus full                      {exact_excitation-omega:.6f} eV")
print(f"Vacuum wavelength, TDA                {wave_tda:.1f} angstrom")
print(f"Vacuum wavelength, full               {wave_full:.1f} angstrom")
print(f"Wavelength difference, full minus TDA {wave_full-wave_tda:.1f} angstrom")
print("all assertions hold")
```

It prints:

```
Resonant element A                    3.0000 eV
Coupling element B                    0.5000 eV
Hopping t                             1.2500 eV
On-site repulsion U                   1.0000 eV
Hartree-Fock gap D                    2.5000 eV
Direct integral J                     0.5000 eV
Exchange integral K                   0.5000 eV
A from double commutator              3.0000 eV
B from double commutator              0.5000 eV
A + B                                 3.5000 eV
A - B                                 2.5000 eV
A^2 - B^2                             8.7500 eV^2
Full energy, formula                  2.958040 eV
Full energy, diagonalization          2.958040 eV
Full energy, time propagation         2.958040 eV
TDA energy                            3.000000 eV
TDA minus full                        0.041960 eV
TDA minus full, relative to full      1.419 %
Second-order estimate B^2/(2A)        0.041667 eV
Fourth-order term B^4/(8A^3)          0.000289 eV
Amplitude ratio Y/X                   -0.08392 (no unit)
Antiresonant weight Y^2               0.00709 (no unit)
Probe frequency for Dyson series      1.0000 eV
Summed response, series               -0.645161 1/eV
Summed response, formula              -0.645161 1/eV
Larger coupling tried                 1.0000 eV
TDA minus full at larger coupling     0.171573 eV
Unstable coupling tried               3.2000 eV
Imaginary part at unstable coupling   1.1136 eV
Hartree-Fock ground energy            -2.000000 eV
Exact ground energy                   -2.049510 eV
Excited singlet energy                1.000000 eV
Exact model excitation                3.049510 eV
Exact minus TDA                       0.049510 eV
Exact minus full                      0.091470 eV
Vacuum wavelength, TDA                4132.8 angstrom
Vacuum wavelength, full               4191.4 angstrom
Wavelength difference, full minus TDA 58.6 angstrom
all assertions hold
```
